# Monotone terrace flux and growth of squared widths in step trains: verification in Python

```python
"""
Result under test: on a periodic conserved train of steps whose downhill terrace
flux f(w) depends only on the terrace's own width w and is nondecreasing,
S = sum of squared widths never decreases:
    dS/dt = 2 * sum (w[n+1]-w[n]) * (f(w[n+1])-f(w[n])) >= 0.
Symbols: the staircase descends towards +x; step n has terrace n-1 above it and
terrace n below it; w[n] = x[n+1]-x[n].  Fluxes are multiplied by the area per
atom (nm/s).  xi = kT/force (signed, positive downhill), d = D/K attachment
length, theta = equilibrium adatom coverage, D = adatom diffusivity.
Lengths are in nm, times in s, energies in eV.
"""
import numpy as np
from scipy.constants import k as k_B, e as q_e
from scipy.integrate import solve_ivp
from scipy.optimize import brentq


def drift_flux(w, xi, d, d_theta):
    t = np.tanh(w / (2 * xi))
    return d_theta * t / (xi * t + d)


def drift_slope(w, xi, d, d_theta):
    u = w / (2 * xi)
    return d_theta * d / (2 * xi * (xi * np.sinh(u) + d * np.cosh(u))**2)


def pair_sum(w, j):
    return 2 * np.sum((np.roll(w, -1) - w) * (np.roll(j, -1) - j))


def width_rates(j):
    step_velocity = np.roll(j, 1) - j
    return np.roll(step_velocity, -1) - step_velocity


# ---- Terrace flux: discretized drift-diffusion problem against closed form
def numerical_flux(w, xi, d, c_left=1.0, c_right=1.0, m=400):
    h = w / m
    a = np.zeros((m + 3, m + 3))
    b = np.zeros(m + 3)
    for i in range(m):
        a[i, i] = 1 / h + 1 / (2 * xi)
        a[i, i + 1] = -1 / h + 1 / (2 * xi)
        a[i, -1] = -1
    a[m, 0], a[m, -1], b[m] = 1 / d, 1, c_left / d
    a[m + 1, m], a[m + 1, -1], b[m + 1] = 1 / d, -1, c_right / d
    # the last row and column pair: unknowns are m+1 densities and one flux
    keep = list(range(m + 1)) + [m + 2]
    return np.linalg.solve(a[:m + 2][:, keep], b[:m + 2])[-1]


flux_error = 0.0
for xi_test in (0.8, -0.8, 5.0, -5.0):
    values = []
    for w_test in (0.3, 1.0, 3.0):
        numeric = numerical_flux(w_test, xi_test, 0.7)
        formula = drift_flux(w_test, xi_test, 0.7, 1.0)
        flux_error = max(flux_error, abs(numeric / formula - 1))
        values.append(numeric)
        dw = 1e-3
        slope = (numerical_flux(w_test + dw, xi_test, 0.7)
                 - numerical_flux(w_test - dw, xi_test, 0.7)) / (2 * dw)
        exact = drift_slope(w_test, xi_test, 0.7, 1.0)
        assert abs(slope - exact) < 1e-3 * abs(exact) + 1e-5
    assert np.all(np.diff(values) * np.sign(xi_test) > 0)
assert flux_error < 1e-4
# unequal edge densities in a weak field: extra flux (c_left-c_right)*D/(w+2d)
extra = numerical_flux(1.0, 1e4, 0.7, 1.01, 1.0) - numerical_flux(1.0, 1e4, 0.7)
assert abs(extra / (0.01 / (1 + 2 * 0.7)) - 1) < 1e-3

# ---- Rate of S: displaced step positions against the sum over neighbours
rng = np.random.default_rng(4)
laws = [lambda w: w**3, np.floor, lambda w: drift_flux(w, 0.8, 0.7, 1.0)]
identity_error = 0.0
for law in laws:
    for trial in range(200):
        n_steps = int(rng.integers(2, 15))
        widths = rng.uniform(0.1, 4.0, n_steps)
        period = widths.sum()
        x = np.concatenate(([0.0], np.cumsum(widths)[:-1]))
        j = law(widths)
        velocity = np.array([j[n - 1] - j[n] for n in range(n_steps)])

        def s_at(t):
            y = x + velocity * t
            return np.sum(np.diff(np.append(y, y[0] + period))**2)
        measured = (s_at(1e-3) - s_at(-1e-3)) / 2e-3
        predicted = pair_sum(widths, j)
        identity_error = max(identity_error,
                             abs(measured - predicted) / (1 + abs(predicted)))
        assert measured > -1e-8
assert identity_error < 1e-8

# ---- Converse: a law that falls somewhere lets S fall
pair = np.array([1.5, 2.5])
falling = pair * np.exp(-pair)
converse_rate = 2 * np.dot(pair, width_rates(falling))
assert converse_rate < 0
assert np.isclose(converse_rate, 4 * (pair[1] - pair[0]) * (falling[1] - falling[0]))


# ---- Bunches: linear solve for fluxes across closed terraces
def bunch_rates(w, h, law):
    j = law(w)
    velocity = (np.roll(j, 1) - j) / h
    return np.roll(velocity, -1) - velocity


w_closed = np.array([1.2, 0, 0, 2.7, 0.6, 0, 3.1, 1.9, 0, 0, 0])
count = len(w_closed)
second = 2 * np.eye(count) - np.roll(np.eye(count), 1, 0) - np.roll(np.eye(count), -1, 0)
closed = w_closed == 0
j_all = laws[2](w_closed)
assert np.all((second @ j_all)[closed] <= 1e-14)     # closed terraces do not reopen
j_all[closed] = np.linalg.solve(second[np.ix_(closed, closed)],
                                -second[np.ix_(closed, ~closed)] @ j_all[~closed])
full_rates = second @ j_all
alive = np.where(~closed)[0]
heights = (alive - np.roll(alive, 1)) % count
assert np.allclose(full_rates[~closed], bunch_rates(w_closed[alive], heights, laws[2]))
j_alive = laws[2](w_closed[alive])
bunch_sum = 2 * np.sum((w_closed[alive] - np.roll(w_closed[alive], 1))
                       * (j_alive - np.roll(j_alive, 1)) / heights)
assert np.isclose(2 * np.dot(w_closed, full_rates), bunch_sum) and bunch_sum > 0

# ---- Worked example: rough typical values for heated Si(111)
temperature = 1200.0
kT = k_B * temperature / q_e
field_V_cm, charge = 5.0, 0.1
xi = kT / (charge * field_V_cm * 1e-7)
D, theta, d = 1e9, 0.05, 1000.0
D_theta = D * theta
area = 0.543**2 * np.sqrt(3) / 8
repulsion = 0.05        # eV nm, energy per step length is repulsion/w^2
sublimation = 1e-3      # layers per second
w0 = np.array([112, 91, 104, 97, 88, 109, 101, 94, 106, 90, 111, 97], float)
N, L = len(w0), w0.sum()
mean = L / N


def law_down(w):
    return drift_flux(w, xi, d, D_theta)


def law_up(w):
    return drift_flux(w, -xi, d, D_theta)


def rates(w, law=law_down, A=0.0, R=0.0):
    j = law(w)
    if A:
        mu = 2 * A * area * (1 / w**3 - 1 / np.roll(w, 1)**3)
        j = j + D_theta * (mu - np.roll(mu, -1)) / (kT * (w + 2 * d))
    return width_rates(j) - R * (np.roll(w, -1) - np.roll(w, 1)) / 2


def evolve(w, t_end, event=None, **options):
    return solve_ivp(lambda t, y: rates(y, **options), (0, t_end), w,
                     method="LSODA", rtol=1e-9, atol=1e-8, events=event)


def reaches_half(t, y):
    return y.min() - 50.0


reaches_half.terminal = True
run = evolve(w0, 1e4, reaches_half)
assert run.status == 1
t_half, w_half = run.t[-1], run.y[:, -1]
S_path = np.sum(run.y**2, axis=0)
assert np.all(np.diff(S_path) > -1e-4) and abs(w_half.sum() - L) < 1e-5
S0, S_half = S_path[0], S_path[-1]
up = evolve(w0, t_half, law=law_up)
S_up_path = np.sum(up.y**2, axis=0)
assert np.all(np.diff(S_up_path) < 1e-4)
S_rep = np.sum(evolve(w0, t_half, A=repulsion).y[:, -1]**2)
S_sub = np.sum(evolve(w0, t_half, R=sublimation).y[:, -1]**2)


# ---- Linear growth rates: Jacobian eigenvalues against closed form
def repulsion_P(w):
    return 6 * repulsion * area * D_theta / (kT * w**4 * (w + 2 * d))


slope_mean = drift_slope(mean, xi, d, D_theta)
k_hat = 2 - 2 * np.cos(2 * np.pi * np.arange(N) / N)
for A in (0.0, repulsion):
    jac = np.zeros((N, N))
    for n in range(N):
        dw = np.zeros(N)
        dw[n] = 0.01
        jac[:, n] = (rates(mean + dw, A=A) - rates(mean - dw, A=A)) / 0.02
    eig = np.sort(np.linalg.eigvals(jac).real)
    P = repulsion_P(mean) if A else 0.0
    expected = np.sort(k_hat * (slope_mean - P * k_hat))
    assert np.allclose(eig, expected, atol=1e-4 * expected.max(), rtol=0)
pair_rate = 4 * slope_mean
w_balance = brentq(lambda w: drift_slope(w, xi, d, D_theta) - 4 * repulsion_P(w), 1, 500)
for factor, sign in ((0.8, -1), (1.25, 1)):
    w_pair = factor * w_balance * (1 + 0.01 * (-1.0)**np.arange(N))
    assert sign * np.dot(w_pair, rates(w_pair, A=repulsion)) > 0

# ---- Ideal model continued through every merger


def closes(t, y):
    return y.min()


closes.terminal, closes.direction = True, -1
w, h, clock, merge_times = w0.copy(), np.ones(N), 0.0, []
S_last = S0
while len(w) > 1:
    part = solve_ivp(lambda t, y: bunch_rates(y, h, law_down), (0, 1e7), w,
                     method="LSODA", rtol=1e-9, atol=1e-8, events=closes)
    assert part.status == 1
    S_part = np.sum(part.y**2, axis=0)
    assert abs(S_part[0] - S_last) < 1e-2 and np.all(np.diff(S_part) > -1e-2)
    S_last, clock = S_part[-1], clock + part.t[-1]
    merge_times.append(clock)
    w = part.y[:, -1]
    gone = int(np.argmin(w))
    h[(gone + 1) % len(w)] += h[gone]
    w, h = np.delete(w, gone), np.delete(h, gone)
assert abs(S_last / L**2 - 1) < 1e-6 and h[0] == N

print("INPUTS (rough typical values, heated Si(111))")
print(f"temperature = {temperature:.0f} K, kT = {kT:.4f} eV")
print(f"field = {field_V_cm:.1f} V/cm, effective charge = {charge:.2f} e (downhill)")
print(f"adatom diffusivity D = {D:.1e} nm2/s = {D * 1e-14:.1e} cm2/s")
print(f"adatom coverage theta = {theta:.3f}, attachment length d = {d:.0f} nm")
print(f"area per atom = {area:.4f} nm2, repulsion A = {repulsion:.3f} eV nm")
print(f"sublimation rate = {sublimation:.1e} layers/s")
print("initial widths (nm):", " ".join(f"{v:.0f}" for v in w0))
print(f"number of terraces = {N}, period L = {L:.0f} nm, mean width = {mean:.0f} nm")
print("FLUX LAW")
print(f"drift length xi = {xi:.4e} nm = {xi * 1e-6:.3f} mm")
for v in (88.0, 100.0, 112.0):
    print(f"flux f({v:.0f} nm) = {law_down(v):.5f} nm/s")
print(f"slope f'({mean:.0f} nm) = {slope_mean:.5e} 1/s")
print(f"pairing growth rate 4f' = {pair_rate:.5f} 1/s, time = {1 / pair_rate:.2f} s")
print("EVOLUTION OF S")
print(f"lower bound L^2/N = {L**2 / N:.0f} nm2, upper bound L^2 = {L**2:.0f} nm2")
print(f"initial S = {S0:.0f} nm2")
print(f"initial dS/dt = {pair_sum(w0, law_down(w0)):.3f} nm2/s")
print(f"time when narrowest terrace is 50 nm = {t_half:.2f} s")
print("widths then (nm):", " ".join(f"{v:.1f}" for v in w_half))
print(f"S then, downhill force = {S_half:.1f} nm2")
print(f"S then, uphill force = {S_up_path[-1]:.1f} nm2")
print(f"rms width spread: initial {w0.std():.2f} nm, downhill {w_half.std():.2f} nm,"
      f" uphill {up.y[:, -1].std():.2f} nm")
print(f"ideal model: first merger = {merge_times[0]:.2f} s,"
      f" last merger = {merge_times[-1]:.1f} s")
print(f"ideal model: mergers = {len(merge_times)}, final S = {S_last:.0f} nm2")
print("NEGLECTED EFFECTS")
print(f"repulsion/drift ratio 4P/f' at mean width = {4 * repulsion_P(mean) / slope_mean:.4f}")
print(f"width where repulsion stops pairing = {w_balance:.2f} nm")
print(f"S at same time with repulsion = {S_rep:.1f} nm2")
print(f"S at same time with sublimation = {S_sub:.1f} nm2")
print(f"sublimation rate / pairing rate = {sublimation / pair_rate:.4f}")
print(f"layers sublimed by that time = {sublimation * t_half:.4f}")
print(f"diffusion length before sublimation = {np.sqrt(D_theta / sublimation):.3e} nm")
print(f"terrace relaxation time w*d/(2D) = {mean * d / (2 * D):.2e} s")
print(f"mean width / drift length = {mean / xi:.2e}")
print("TESTS")
print(f"largest relative error of flux law = {flux_error:.1e}")
print(f"largest scaled error of dS/dt identity = {identity_error:.1e}")
print(f"dS/dt for falling law w*exp(-w), widths 1.5 and 2.5 = {converse_rate:.4f}"
      " (dimensionless)")
print("ALL CHECKS PASSED")
```

Running it gives:

```
INPUTS (rough typical values, heated Si(111))
temperature = 1200 K, kT = 0.1034 eV
field = 5.0 V/cm, effective charge = 0.10 e (downhill)
adatom diffusivity D = 1.0e+09 nm2/s = 1.0e-05 cm2/s
adatom coverage theta = 0.050, attachment length d = 1000 nm
area per atom = 0.0638 nm2, repulsion A = 0.050 eV nm
sublimation rate = 1.0e-03 layers/s
initial widths (nm): 112 91 104 97 88 109 101 94 106 90 111 97
number of terraces = 12, period L = 1200 nm, mean width = 100 nm
FLUX LAW
drift length xi = 2.0682e+06 nm = 2.068 mm
flux f(88 nm) = 1.01892 nm/s
flux f(100 nm) = 1.15124 nm/s
flux f(112 nm) = 1.28206 nm/s
slope f'(100 nm) = 1.09642e-02 1/s
pairing growth rate 4f' = 0.04386 1/s, time = 22.80 s
EVOLUTION OF S
lower bound L^2/N = 120000 nm2, upper bound L^2 = 1440000 nm2
initial S = 120778 nm2
initial dS/dt = 56.036 nm2/s
time when narrowest terrace is 50 nm = 39.35 s
widths then (nm): 151.1 55.2 124.7 100.2 60.8 135.2 98.7 74.9 137.6 50.0 150.3 61.2
S then, downhill force = 136595.2 nm2
S then, uphill force = 120081.8 nm2
rms width spread: initial 8.05 nm, downhill 37.19 nm, uphill 2.61 nm
ideal model: first merger = 56.03 s, last merger = 936.6 s
ideal model: mergers = 11, final S = 1440000 nm2
NEGLECTED EFFECTS
repulsion/drift ratio 4P/f' at mean width = 0.0161
width where repulsion stops pairing = 35.34 nm
S at same time with repulsion = 135663.9 nm2
S at same time with sublimation = 136598.0 nm2
sublimation rate / pairing rate = 0.0228
layers sublimed by that time = 0.0394
diffusion length before sublimation = 2.236e+05 nm
terrace relaxation time w*d/(2D) = 5.00e-05 s
mean width / drift length = 4.84e-05
TESTS
largest relative error of flux law = 6.2e-07
largest scaled error of dS/dt identity = 8.7e-12
dS/dt for falling law w*exp(-w), widths 1.5 and 2.5 = -0.5179 (dimensionless)
ALL CHECKS PASSED
```
